# The ABX spin system: ab subspectra and the X pattern: a program that tests the result

```python
"""
ABX spin system (three spins 1/2), all frequencies in Hz.
H/h = nuA IAz + nuB IBz + nuX IXz + JAB IA.IB + (JAX IAz + JBX IBz) IXz
Results under test:
 * AB part = two ab subspectra (mX = +1/2, -1/2) with effective shifts
   nuA + mX*JAX and nuB + mX*JBX.
 * X part = lines at +-(JAX+JBX)/2, +-(Dp-Dm)/2, +-(Dp+Dm)/2, where
   D = sqrt(delta^2 + JAB^2), delta = nuA - nuB + mX*(JAX - JBX),
   and Dp, Dm belong to mX = +1/2, -1/2.
 * For |JAB| much larger than |delta| at both mX, X looks like a triplet
   with spacing |JAX+JBX|/2, apart from weak outer combination lines, if
   the linewidth is well above the central splitting |Dp-Dm| and well
   below |JAX+JBX|/2.
Lines are arrays with rows (frequency, intensity).
"""
import numpy as np
from scipy.signal import find_peaks

CENTRE_AB = 300.0    # mean of nuA and nuB
NU_X = 2300.0        # X frequency, far from A and B

one = np.eye(2)
half_z = np.diag([0.5, -0.5])
raising = np.array([[0.0, 1.0], [0.0, 0.0]])


def embed(single, position):
    factors = [one, one, one]
    factors[position] = single
    return np.kron(np.kron(factors[0], factors[1]), factors[2])


Z = [embed(half_z, k) for k in range(3)]
P = [embed(raising, k) for k in range(3)]


def flip_flop(i, j):
    return 0.5 * (P[i] @ P[j].T + P[i].T @ P[j])


def hamiltonian(dnu, jab, jax, jbx, full=False):
    h = (CENTRE_AB + dnu / 2) * Z[0] + (CENTRE_AB - dnu / 2) * Z[1]
    h = h + NU_X * Z[2] + jab * (Z[0] @ Z[1] + flip_flop(0, 1))
    h = h + jax * Z[0] @ Z[2] + jbx * Z[1] @ Z[2]
    if full:
        h = h + jax * flip_flop(0, 2) + jbx * flip_flop(1, 2)
    return h


def transitions(h, detector):
    energy, vectors = np.linalg.eigh(h)
    strength = (vectors.T @ detector @ vectors) ** 2
    final, initial = np.nonzero(strength > 1e-10)
    lines = np.column_stack([energy[final] - energy[initial],
                             strength[final, initial]])
    return lines[np.argsort(lines[:, 0])]


def x_lines(dnu, jab, jax, jbx):
    lines = transitions(hamiltonian(dnu, jab, jax, jbx), P[2])
    lines[:, 0] -= NU_X
    return lines


def ab_lines(dnu, jab, jax, jbx, m_x):
    projector = 0.5 * np.eye(8) + 2 * m_x * Z[2]
    lines = transitions(hamiltonian(dnu, jab, jax, jbx),
                        (P[0] + P[1]) @ projector)
    lines[:, 0] -= CENTRE_AB
    return lines


def effective(dnu, jab, jax, jbx, m_x):
    delta = dnu + m_x * (jax - jbx)
    return np.hypot(delta, jab), np.arctan2(jab, delta)


def ab_formula(dnu, jab, jax, jbx, m_x):
    d, phi = effective(dnu, jab, jax, jbx, m_x)
    c = m_x * (jax + jbx) / 2
    strong, weak = 1 + np.sin(phi), 1 - np.sin(phi)
    return np.array([[c + (d - jab) / 2, strong], [c - (d - jab) / 2, strong],
                     [c + (d + jab) / 2, weak], [c - (d + jab) / 2, weak]])


def x_formula(dnu, jab, jax, jbx):
    dp, phip = effective(dnu, jab, jax, jbx, 0.5)
    dm, phim = effective(dnu, jab, jax, jbx, -0.5)
    same = np.cos((phip - phim) / 2) ** 2
    crossed = np.sin((phip - phim) / 2) ** 2
    rows = []
    for s in (1, -1):
        rows += [[s * (jax + jbx) / 2, 1.0], [s * (dp - dm) / 2, same],
                 [s * (dp + dm) / 2, crossed]]
    return np.array(rows)


times = np.linspace(0.0, 1.0, 61)


def signal(lines):
    """Time signal: compares line lists regardless of order or overlap."""
    return np.exp(2j * np.pi * np.outer(times, lines[:, 0])) @ lines[:, 1]


def second_moment(lines):
    return np.sum(lines[:, 1] * lines[:, 0] ** 2) / np.sum(lines[:, 1])


# Line formulas and second moment against diagonalization, random cases
rng = np.random.default_rng(7)
worst = 0.0
for _ in range(60):
    par = (rng.uniform(-30, 30), *rng.uniform(-20, 20, 3))
    numeric_x = x_lines(*par)
    worst = max(worst, np.abs(signal(numeric_x)
                              - signal(x_formula(*par))).max())
    for m_x in (0.5, -0.5):
        worst = max(worst, np.abs(signal(ab_lines(*par, m_x))
                                  - signal(ab_formula(*par, m_x))).max())
    expected = (par[2] ** 2 + par[3] ** 2) / 4
    assert abs(second_moment(numeric_x) - expected) < 1e-5
assert worst < 1e-7

# Worked example
dnu, jab, jax, jbx, width = 0.5, 20.0, 8.0, 0.0, 1.0
mean_j = (jax + jbx) / 2
diff_j = jax - jbx
grid = np.linspace(-8, 8, 16001)


def line_shape(lines):
    h = width / 2
    return sum(a * h**2 / ((grid - f) ** 2 + h**2) for f, a in lines)


def peaks(lines):
    shape = line_shape(lines)
    index, _ = find_peaks(shape, height=0.1 * shape.max())
    return grid[index], shape[index]


example = x_lines(dnu, jab, jax, jbx)
assert len(example) == 6
assert np.abs(signal(example)
              - signal(x_lines(dnu, -jab, jax, jbx))).max() < 1e-7

# Strong-coupling estimates: relative error must fall as 1/JAB^2
errors = []
for j in (jab, 10 * jab):
    lines = x_lines(dnu, j, jax, jbx)
    gap = lines[3, 0] - lines[2, 0]
    errors.append([abs(dnu * diff_j / j / gap - 1),
                   abs(diff_j**2 / (4 * j**2) / lines[0, 1] - 1)])
ratios = np.array(errors[0]) / np.array(errors[1])
assert np.all((ratios > 80) & (ratios < 120))

# Two equal Lorentzians merge at separation width/sqrt(3)
merge = width / np.sqrt(3)
for factor, count in ((0.98, 1), (1.02, 2)):
    a = factor * merge / 2
    assert len(peaks(np.array([[a, 1.0], [-a, 1.0]]))[0]) == count


# Shift difference at which the central X peak splits
def central_count(shift):
    position, _ = peaks(x_lines(shift, jab, jax, jbx))
    return int(np.sum(np.abs(position) < 2))


low, high = 0.5, 4.0
assert central_count(low) == 1 and central_count(high) == 2
for _ in range(30):
    middle = (low + high) / 2
    if central_count(middle) == 1:
        low = middle
    else:
        high = middle
limit_estimate = jab * merge / abs(diff_j)
assert abs(low / limit_estimate - 1) < 0.06

# Apparent X patterns
cases = [("example", (dnu, jab, jax, jbx)),
         ("equal couplings", (dnu, jab, mean_j, mean_j)),
         ("JAB off", (dnu, 0.0, jax, jbx)),
         ("larger shift", (10.0, jab, jax, jbx)),
         ("weak coupling", (100.0, jab, jax, jbx))]
patterns = [peaks(x_lines(*par))[0] for _, par in cases]
assert [len(p) for p in patterns] == [3, 3, 2, 4, 2]
for p in patterns[:2]:
    assert np.all(np.abs(np.diff(p) - mean_j) < 0.01)
assert abs(np.diff(patterns[2])[0] - jax) < 0.01
assert abs(np.diff(patterns[4])[0] - jax) < 0.1

# Apparent AB pattern: doublet with the mean coupling
ab_sub = {m: ab_lines(dnu, jab, jax, jbx, m) for m in (0.5, -0.5)}
ab_peaks, _ = peaks(np.vstack([ab_sub[0.5], ab_sub[-0.5]]))
assert len(ab_peaks) == 2
assert abs(np.diff(ab_peaks)[0] - mean_j) < 0.05

# X approximation: restore the complete scalar couplings to X
complete = transitions(hamiltonian(dnu, jab, jax, jbx, full=True), sum(P))
complete = complete[complete[:, 0] > (NU_X + CENTRE_AB) / 2]
assert len(complete) == 6
separation = NU_X - CENTRE_AB
freq_error = np.abs(complete[:, 0] - NU_X - example[:, 0]).max()
int_error = np.abs(complete[:, 1] - example[:, 1]).max()
assert freq_error < jax**2 / separation
assert int_error < 4 * jax / separation

# Shares of the second moment (combination, outer, central lines)
share = example[:, 1] * example[:, 0] ** 2 / example[:, 1].sum()

print(f"nuA-nuB = {dnu:.1f} Hz, JAB = {jab:.1f} Hz")
print(f"JAX = {jax:.1f} Hz, JBX = {jbx:.1f} Hz, width = {width:.1f} Hz")
print(f"mean coupling = {mean_j:.3f} Hz")
for m in (0.5, -0.5):
    d, phi = effective(dnu, jab, jax, jbx, m)
    print(f"mX={m:+.1f}: effective shift A = {dnu/2 + m*jax:+.3f} Hz")
    print(f"  effective shift B = {-dnu/2 + m*jbx:+.3f} Hz")
    print(f"  delta = {dnu + m*diff_j:+.3f} Hz, D = {d:.4f} Hz")
    print(f"  phi = {np.degrees(phi):.3f} degrees")
    print("  ab lines, offset from AB centre (Hz) and intensity:")
    for f, a in ab_sub[m]:
        print(f"    {f:+9.4f}  {a:.4f}")
print("X lines, offset from nuX (Hz) and intensity:")
for f, a in example:
    print(f"    {f:+9.4f}  {a:.4f}")
print(f"central splitting = {example[3,0]-example[2,0]:.4f} Hz")
print(f"  strong-coupling estimate = {abs(dnu*diff_j/jab):.4f} Hz")
print(f"combination intensity estimate = {diff_j**2/(4*jab**2):.4f}")
print(f"central total intensity = {example[2:4,1].sum():.4f}")
heights = peaks(example)[1]
print("X peak heights, left = 1:",
      " ".join(f"{v:.3f}" for v in heights / heights[0]))
print("Apparent X peaks, offset from nuX (Hz):")
for (name, par), p in zip(cases, patterns):
    text = " ".join(f"{round(v, 2) + 0.0:.2f}" for v in p)
    print(f"  {name} (nuA-nuB={par[0]:g} Hz): {text}")
print(f"apparent AB doublet spacing = {np.diff(ab_peaks)[0]:.2f} Hz")
print(f"merging separation width/sqrt(3) = {merge:.4f} Hz")
print(f"largest nuA-nuB with one central peak = {low:.3f} Hz")
print(f"  estimate = {limit_estimate:.3f} Hz")
print(f"X second moment = {second_moment(example):.4f} Hz^2")
print(f"  outer triplet lines = {share[1]+share[4]:.4f} Hz^2")
print(f"  central lines = {share[2]+share[3]:.4f} Hz^2")
print(f"  combination lines = {share[0]+share[5]:.4f} Hz^2")
print(f"X approximation, X to AB separation = {separation:.0f} Hz")
print(f"  largest line shift = {freq_error:.4f} Hz")
print(f"  largest intensity change = {int_error:.4f}")
print("verified")
```

Printed output:

```
nuA-nuB = 0.5 Hz, JAB = 20.0 Hz
JAX = 8.0 Hz, JBX = 0.0 Hz, width = 1.0 Hz
mean coupling = 4.000 Hz
mX=+0.5: effective shift A = +4.250 Hz
  effective shift B = -0.250 Hz
  delta = +4.500 Hz, D = 20.5000 Hz
  phi = 77.320 degrees
  ab lines, offset from AB centre (Hz) and intensity:
     -18.2500  0.0244
      +1.7500  1.9756
      +2.2500  1.9756
     +22.2500  0.0244
mX=-0.5: effective shift A = -3.750 Hz
  effective shift B = -0.250 Hz
  delta = -3.500 Hz, D = 20.3039 Hz
  phi = 99.926 degrees
  ab lines, offset from AB centre (Hz) and intensity:
     -22.1520  0.0150
      -2.1520  1.9850
      -1.8480  1.9850
     +18.1520  0.0150
X lines, offset from nuX (Hz) and intensity:
     -20.4020  0.0384
      -4.0000  1.0000
      -0.0980  0.9616
      +0.0980  0.9616
      +4.0000  1.0000
     +20.4020  0.0384
central splitting = 0.1961 Hz
  strong-coupling estimate = 0.2000 Hz
combination intensity estimate = 0.0400
central total intensity = 1.9232
X peak heights, left = 1: 1.000 1.822 1.000
Apparent X peaks, offset from nuX (Hz):
  example (nuA-nuB=0.5 Hz): -4.00 0.00 4.00
  equal couplings (nuA-nuB=0.5 Hz): -4.00 0.00 4.00
  JAB off (nuA-nuB=0.5 Hz): -4.00 4.00
  larger shift (nuA-nuB=10 Hz): -4.00 -1.77 1.77 4.00
  weak coupling (nuA-nuB=100 Hz): -3.96 3.96
apparent AB doublet spacing = 3.99 Hz
merging separation width/sqrt(3) = 0.5774 Hz
largest nuA-nuB with one central peak = 1.474 Hz
  estimate = 1.443 Hz
X second moment = 16.0000 Hz^2
  outer triplet lines = 8.0000 Hz^2
  central lines = 0.0046 Hz^2
  combination lines = 7.9954 Hz^2
X approximation, X to AB separation = 2000 Hz
  largest line shift = 0.0096 Hz
  largest intensity change = 0.0040
verified
```
